# Why do 31 magnetic point groups admit a spontaneous magnetisation, and why is none of them cubic?

I would like to derive the list of ferromagnetic point groups instead of looking it up. Which operations leave a magnetisation $\mathbf M$ unchanged, how does the number 31 follow, and how do I find the number of free components of $\mathbf M$ in a given group? And if no cubic group is on the list, what is the group of fcc nickel magnetised along [111]?

## Answer

### Premises and conventions

1. An operation is a pair $g=(R,\varepsilon)$, with $R$ a real orthogonal $3\times3$ matrix and $\varepsilon=\pm1$. The value $\varepsilon=-1$ means that $R$ is combined with time reversal, and is marked by a prime. Pairs multiply entry by entry. With $E$ the unit matrix, inversion is $\bar1=(-E,+1)$ and time reversal is $1'=(E,-1)$.

2. A magnetic point group $G$ is a finite group of such pairs. It is *crystallographic* if all its matrices $R$ preserve a three-dimensional lattice. It is *colourless* if it has no primed element, *grey* if it contains $1'$, and *black-white* if it has primed elements but not $1'$. Groups that differ by a rotation of the axes count as one.

3. Operations act on positions and spins together, and a spin moment transforms like an orbital moment.

4. $G$ *admits* a spontaneous magnetisation if some $\mathbf M\ne0$ is unchanged by every element of $G$ (Neumann's principle). This is a condition of symmetry and does not fix the size of $\mathbf M$.

### Step 1. How M transforms

The moment of a current density $\mathbf j$ is $\tfrac12\int\mathbf r\times\mathbf j\,d^3r$. Both $\mathbf r$ and $\mathbf j$ are polar vectors, and an orthogonal matrix obeys

$$(R\mathbf u)\times(R\mathbf v)=\det(R)\,R\,(\mathbf u\times\mathbf v).$$

Time reversal changes the sign of $\mathbf j$ and leaves $\mathbf r$ alone. With premise 3, the magnetisation is therefore a time-odd axial vector:

$$\mathbf M\to\Gamma(g)\mathbf M,\qquad \Gamma(g)=\varepsilon\det(R)\,R. \tag{1}$$

Each of the three factors is multiplicative, so $\Gamma$ is a representation. Write $R=\sigma Q$ with $\sigma=\det R=\pm1$. In three dimensions $\det Q=\sigma^4=1$, so $Q$ is a proper rotation, and

$$\Gamma(g)=\varepsilon Q. \tag{2}$$

The sign $\sigma$ has dropped out: inversion does not affect $\mathbf M$.

### Step 2. The invariance group of M

Put $\mathbf M$ along $z$. By (2) the condition for invariance is $Q\hat{\mathbf z}=\varepsilon\hat{\mathbf z}$.

- For $\varepsilon=+1$, $Q$ fixes $\hat{\mathbf z}$ and is a rotation $Z(\varphi)$ about $z$ through any angle $\varphi$.
- For $\varepsilon=-1$, $Q$ has the eigenvalue $-1$. A rotation through $\varphi$ has eigenvalues $1,e^{\pm i\varphi}$, so $Q$ is a half-turn, and its axis is perpendicular to the reversed vector $\hat{\mathbf z}$. Call it $U(\psi)$, where $\psi$ is the angle between its axis and $x$.

Explicitly,

$$Z(\varphi)=\begin{pmatrix}\cos\varphi&-\sin\varphi&0\\ \sin\varphi&\cos\varphi&0\\0&0&1\end{pmatrix},\qquad U(\psi)=\begin{pmatrix}\cos2\psi&\sin2\psi&0\\ \sin2\psi&-\cos2\psi&0\\0&0&-1\end{pmatrix},$$

and multiplication gives

$$U(\psi)=Z(\psi)\,U(0)\,Z(-\psi)=Z(2\psi)\,U(0). \tag{3}$$

Since $\sigma$ is free, the invariance group is

$$K=\{(\pm Z(\varphi),+1)\}\cup\{(\pm U(\psi),-1)\}=\infty/mm'm'. \tag{4}$$

It contains the unprimed mirror $-Z(\pi)$ perpendicular to $\mathbf M$, the primed twofold axes perpendicular to $\mathbf M$, and the primed mirrors $-U(\psi)$ whose planes contain $\mathbf M$. A group admits a magnetisation if and only if, in suitable axes, it is a subgroup of $K$. Two exclusions follow.

**No grey group qualifies**, because $\Gamma(1')=-E$ reverses every $\mathbf M$.

**No cubic group qualifies.** A cubic group has threefold rotations about four different axes. In $K$ every primed element has a half-turn as its $Q$, so a threefold rotation is unprimed and has the axis $z$.

### Step 3. The crystallographic subgroups

Let $G\subset K$ be crystallographic, and let $H$ be the group formed by its rotations $Q$. Within $K$ the prime is fixed by $Q$, since $\varepsilon=Q_{zz}$. It remains to find $H$ and the signs $\sigma$.

**The group $H$.** Its rotations about $z$ form a finite cyclic group, generated by $a=Z(2\pi/n)$. A lattice is invariant under $-E$, so $Q=\pm R$ preserves it and is an integer matrix in a lattice basis. Hence $\operatorname{Tr}a=1+2\cos(2\pi/n)$ is an integer, which leaves

$$n=1,2,3,4,6.$$

If $H$ has no element $U(\psi)$, it is the cyclic group $C_n$, and $G$ is colourless. Otherwise choose $x$ along one such axis and put $b=U(0)$. The product of two half-turns $U$ is a rotation about $z$, so all of them have the form $a^kb$. Then $H$ is the dihedral group $D_n$, with defining relations

$$a^n=b^2=(ab)^2=E,$$

and $G$ is black-white. This includes $D_1=\{E,b\}$.

**Groups with inversion.** If $\bar1\in G$, every $Q$ occurs with both signs. There is one such group for each $H$: five colourless and five black-white.

**Groups without inversion.** If $\bar1\notin G$, every $Q$ occurs with one sign, since two elements with the same $Q$ and opposite $\sigma$ would have the quotient $\bar1$. Thus $\sigma$ is a homomorphism from $H$ to $\{\pm1\}$, and conversely each such homomorphism defines a group. It is specified by $s=\sigma(a)$ and, for $D_n$, by $t=\sigma(b)$. The relations reduce to the single condition $s^n=1$.

- For $C_n$ there is one choice if $n$ is odd and there are two if $n$ is even.
- For $D_n$ with odd $n$ there are two choices, $s=+1$ and $t=\pm1$.
- For $D_n$ with even $n$ there are four choices. By (3), a rotation through $\pi/n$ about $z$ keeps $a$ and carries $b$ into $ab$, whose sign is $st$. It therefore interchanges $(s,t)=(-,+)$ and $(-,-)$, and three choices remain.

No further cases coincide. A rotation of the axes preserves $\varepsilon$, $\sigma$ and the rotation angle of $Q$ for every element. It therefore preserves $n$, the presence of primes, the presence of $\bar1$, the sign $s$ and, when $s=+1$, the common sign $t$ of all primed elements.

All cases are crystallographic: those with $n=1,2,4$ preserve a tetragonal lattice, and those with $n=3,6$ a hexagonal one.

In Hermann–Mauguin symbols the colourless groups are

| $n$ | $s=+$ | $s=-$ | with $\bar1$ |
|---|---|---|---|
| 1 | $1$ | none | $\bar1$ |
| 2 | $2$ | $m$ | $2/m$ |
| 3 | $3$ | none | $\bar3$ |
| 4 | $4$ | $\bar4$ | $4/m$ |
| 6 | $6$ | $\bar6$ | $6/m$ |

and the black-white groups, labelled by $(s,t)$, are

| $n$ | $(+,+)$ | $(+,-)$ | $(-,\pm)$ | with $\bar1$ |
|---|---|---|---|---|
| 1 | $2'$ | $m'$ | none | $2'/m'$ |
| 2 | $2'2'2$ | $m'm'2$ | $m'm2'$ | $m'm'm$ |
| 3 | $32'$ | $3m'$ | none | $\bar3m'$ |
| 4 | $42'2'$ | $4m'm'$ | $\bar42'm'$ | $4/mm'm'$ |
| 6 | $62'2'$ | $6m'm'$ | $\bar6m'2'$ | $6/mm'm'$ |

With two odd and three even values of $n$, there are $2\cdot2+3\cdot3=13$ colourless groups and $2\cdot3+3\cdot4=18$ black-white groups. **Together they are the 31 groups that admit a spontaneous magnetisation.**

### Step 4. The number of free components

For any magnetic point group $G$, of order $|G|$, define

$$P=\frac1{|G|}\sum_{g\in G}\Gamma(g).$$

Multiplication by a fixed element $h$ permutes the terms, so $\Gamma(h)P=P$ and hence $P^2=P$. Every vector $P\mathbf v$ is thus invariant, and every invariant vector obeys $P\mathbf M=\mathbf M$. So $P$ projects onto the allowed magnetisations, and its trace is the dimension of that space:

$$\boxed{N=\frac1{|G|}\sum_{g\in G}\varepsilon\,\det(R)\,\operatorname{Tr}R} \tag{5}$$

For the 31 groups the summand is $\varepsilon\operatorname{Tr}Q$. Each $Q$ occurs equally often, so the average can be taken over $H$. A rotation $a^k$ contributes $1+2\cos(2\pi k/n)$, and the cosines sum to zero over $k=0,\dots,n-1$ unless $n=1$. A primed half-turn contributes $(-1)(-1)=1$. Therefore

$$N=1+2\delta_{n1}\quad(H=C_n),\qquad N=\tfrac12\left[(1+2\delta_{n1})+1\right]=1+\delta_{n1}\quad(H=D_n).$$

- In $1$ and $\bar1$, $N=3$ and the direction of $\mathbf M$ is free.
- In $2'$, $m'$ and $2'/m'$, $N=2$. Here $P=\tfrac12(E-b)=\operatorname{diag}(0,1,1)$, so $\mathbf M$ lies in the plane perpendicular to the $2'$ axis, or in the plane of $m'$.
- In the other 26 groups, $N=1$ and $\mathbf M$ lies along the axis $z$ of Step 2.

### Illustration: fcc nickel with M along [111]

Now take the coordinate axes along the cube edges. Without magnetic order the fcc structure has the grey group $m\bar3m1'$. It consists of the 48 permutation matrices with arbitrary signs, each with and without a prime, and has order 96. Let every site acquire the same moment along [111]. The new group is the subgroup that fixes this moment.

By (1), $R$ must send $(1,1,1)$ to plus or minus itself, so its three signs are equal: $R=\pm\Pi$, with $\Pi$ one of the six permutation matrices. For either sign $\Gamma=\varepsilon\det(\Pi)\,\Pi$, and invariance requires $\varepsilon=\det\Pi$. This leaves 12 elements, which form $\bar3m'$:

| Element | Number | $\varepsilon$ | $\det R$ | $\operatorname{Tr}R$ | $\varepsilon\det(R)\operatorname{Tr}R$ |
|---|---|---|---|---|---|
| $1$ | 1 | $+1$ | $+1$ | $3$ | $3$ |
| $3$ about [111] | 2 | $+1$ | $+1$ | $0$ | $0$ |
| $\bar1$ | 1 | $+1$ | $-1$ | $-3$ | $3$ |
| $\bar3$ about [111] | 2 | $+1$ | $-1$ | $0$ | $0$ |
| $2'$ perpendicular to [111] | 3 | $-1$ | $+1$ | $-1$ | $1$ |
| $m'$ containing [111] | 3 | $-1$ | $-1$ | $1$ | $1$ |

Equation (5) gives $N=(3+3+3+3)/12=1$. By the orbit–stabiliser theorem there are $96/12=8$ equivalent domain states, one for each $\langle111\rangle$ direction.

Since $\Gamma=\Pi$, the projector is the average of the six permutation matrices, and all its entries are $1/3$. It enforces $M_x=M_y=M_z$. With the compiled spin moment of 0.57 $\mu_B$ per atom (Ekholm 2018), each component is that value divided by $\sqrt3$, or 0.329 $\mu_B$ per atom.

The lower symmetry also allows a shear of the lattice. The strain tensor $e$ is even under time reversal and transforms into $ReR^{T}=\Pi e\Pi^{T}$, so $\bar3m'$ permits a common value $\gamma$ of the three shears $\gamma_{ij}=2e_{ij}$, $i\ne j$. Take the model energy density

$$f=\sum_{i<j}\left(\tfrac12C_{44}\gamma_{ij}^2+B_2\,\alpha_i\alpha_j\gamma_{ij}\right),$$

with fixed direction cosines $\alpha_i=1/\sqrt3$ of $\mathbf M$ and an assumed magnetoelastic constant $B_2$ of 10 MPa. For $C_{44}$ use the compiled room-temperature value for nickel, 124.2 GPa (Blaschke). Setting $\partial f/\partial\gamma_{ij}=0$ gives

$$\gamma=-\frac{B_2}{3C_{44}}.$$

To first order in the strain, the cosine of the angle between two cube edges is $\gamma$, so the angle is $\pi/2-\gamma$. In this model it exceeds a right angle by 2.68 × 10⁻⁵ rad, and the cube becomes a rhombohedron whose threefold axis lies along $\mathbf M$.